Dear colleague,

When gas molecules cross from your hot wire to the tube wall without meeting each other, the heat they carry follows from two balances, one of molecules and one of energy. Let surface 1 (area $A_1$, temperature $T_1$) lie inside surface 2 (area $A_2$, temperature $T_2$), and let $q$ be the net heat leaving surface 1 through the gas, per unit area of surface 1. I shall derive

$$q=a_0\,\frac{\gamma+1}{\gamma-1}\sqrt{\frac{k}{8\pi mT}}\;p\,(T_1-T_2),\qquad a_0=\frac{a_1a_2}{a_2+a_1(1-a_2)A_1/A_2}.$$

Here $m$ is the molecular mass, $k$ Boltzmann's constant, $\gamma$ the ratio of heat capacities, and $a_1,a_2$ are the energy accommodation coefficients. The pressure $p$ and temperature $T$ belong to a reservoir connected to the gap, as defined below.

## Premises

1. **Geometry.** The surfaces are concentric spheres or long coaxial cylinders. Parallel plates are the limit $A_1/A_2=1$. Every molecule leaving surface 1 strikes surface 2. Far ends are closed by walls obeying the same scattering rules, and their energy exchange is left out.
2. **Free flight.** Molecules do not collide with each other in the gap, and the state is steady.
3. **Reservoir.** A port in surface 2 opens to an ideal gas in equilibrium at $p$ and $T$. Molecules reaching the port pass into the reservoir. The port is so small that its energy exchange is left out.
4. **Scattering.** Each wall element returns molecules at the rate at which they arrive. They leave with the cosine distribution, and their mean energy is the same in every direction.
5. **Heat capacity.** Translation is classical. The internal heat capacity is constant over the temperatures concerned, and in equilibrium the internal energy is independent of the velocity.
6. **Accommodation.** If molecules arrive at a surface of temperature $T_s$ with mean energy $e_{\rm in}$, they leave with
$$e_{\rm out}=e_{\rm in}+a\,[E(T_s)-e_{\rm in}],\qquad 0<a\le1.$$
Here $E(T_s)$ is the mean energy per molecule in a stream effusing from an equilibrium gas at $T_s$. The coefficient $a$ is a constant of the surface and gas.

## The stream from an equilibrium gas

Let the reservoir have number density $n=p/(kT)$. The number crossing unit area per unit time, from one side, is the Maxwell distribution weighted with the normal velocity $v\cos\theta$:

$$\Phi=n\left(\frac{m}{2\pi kT}\right)^{3/2}
\int_0^\infty v^3e^{-mv^2/2kT}\,dv\;
2\pi\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta .$$

The speed integral is $2(kT/m)^2$, and the angular factor is $\pi$. Therefore

$$\Phi=n\sqrt{\frac{kT}{2\pi m}}=\frac{p}{\sqrt{2\pi mkT}} .$$

The mean translational energy of the crossing molecules carries the same weight $v^3$:

$$\left\langle\frac{mv^2}{2}\right\rangle
=\frac{m}{2}\,
\frac{\int_0^\infty v^5e^{-mv^2/2kT}dv}{\int_0^\infty v^3e^{-mv^2/2kT}dv}
=\frac m2\,\frac{8(kT/m)^3}{2(kT/m)^2}=2kT .$$

This exceeds the $3kT/2$ of the gas in bulk, because faster molecules cross more often.

For the internal part, use $c_p-c_v=k$ per molecule and $\gamma=c_p/c_v$. These give $c_v=k/(\gamma-1)$. Translation accounts for $3k/2$ of it, so the internal heat capacity is $k/(\gamma-1)-3k/2$. Since internal energy is independent of velocity, the weighting by $v$ does not alter its mean. Apart from an additive constant, which cancels in the energy differences below,

$$E(T)=2kT+\left(\frac1{\gamma-1}-\frac32\right)kT
=\frac{\gamma+1}{2(\gamma-1)}\,kT .$$

## The number flux in the gap

The two surfaces have different temperatures, so we must find out whether their number fluxes differ too.

Let $\Phi(s)$ be the number leaving unit area per unit time at element $s$. By the cosine law, an element $dA'$ at distance $r$ sends to $dA$ the number rate

$$\Phi(s')\,\frac{\cos\theta\cos\theta'}{\pi r^2}\,dA\,dA' .$$

Since $\cos\theta'\,dA'/r^2$ is the solid angle $d\Omega$ seen from $dA$, the arriving flux is

$$\frac1\pi\int\Phi(s')\cos\theta\,d\Omega .$$

The integral of $\cos\theta/\pi$ over the hemisphere is 1. The arriving flux is thus a weighted average of the fluxes leaving the surfaces in view.

At a wall element, the leaving flux equals this average. Suppose the largest leaving flux occurs at a wall element. An average equals the largest value only if everything in view has that value. Repeating the argument along lines of sight leads to the port, where the entering flux is $p/\sqrt{2\pi mkT}$. The largest flux therefore has this value. The same argument applies to the smallest. Hence both surfaces emit and receive the uniform flux

$$\Phi=\frac{p}{\sqrt{2\pi mkT}},$$

whatever $T_1$ and $T_2$ are. This is why $p$ and $T$ must be taken together, in the reservoir.

## The energy balance

Let $e_1$ and $e_2$ be the mean energies of molecules leaving surfaces 1 and 2. By symmetry they are uniform over each surface.

All molecules arriving at surface 1 come from surface 2, so they bring $e_2$. Surface 2 receives $\Phi A_2$ molecules per unit time, of which $\Phi A_1$ come from surface 1. With $x=A_1/A_2$, the mean energy arriving at surface 2 is

$$xe_1+(1-x)e_2=e_2+xD,\qquad D=e_1-e_2 .$$

Write $E_1=E(T_1)$ and $E_2=E(T_2)$. Accommodation at surface 1 gives

$$e_1=e_2+a_1(E_1-e_2)
\quad\Longrightarrow\quad
E_1-e_2=\frac{D}{a_1}.$$

At surface 2 it gives

$$e_2=(1-a_2)(e_2+xD)+a_2E_2
\quad\Longrightarrow\quad
e_2-E_2=x\left(\frac1{a_2}-1\right)D .$$

Adding the two results eliminates $e_2$:

$$E_1-E_2=\left[\frac1{a_1}+x\left(\frac1{a_2}-1\right)\right]D=\frac{D}{a_0}.$$

The bracket is $1/a_0$. Multiplying numerator and denominator of its reciprocal by $a_1a_2$ gives the expression for $a_0$ stated at the start.

Each unit area of surface 1 sends out $\Phi e_1$ and receives $\Phi e_2$ per unit time. Therefore

$$q=\Phi D=\Phi a_0(E_1-E_2)
=a_0\,\frac{p}{\sqrt{2\pi mkT}}\,
\frac{\gamma+1}{2(\gamma-1)}\,k(T_1-T_2).$$

Since $\tfrac12\,k/\sqrt{2\pi mkT}=\sqrt{k/(8\pi mT)}$, this is the stated result. A positive $q$ means that surface 1 loses heat.

For parallel plates, $x=1$ and $1/a_0=1/a_1+1/a_2-1$, so the gap width does not enter. For coaxial cylinders $x$ is the ratio of the radii. Changing the gap at fixed wire radius then changes $q$ through $a_0$ if $a_2<1$, while for $a_2=1$ we have $a_0=a_1$ and the gap drops out again.

## Your tungsten wire in nitrogen

Take a reservoir of N₂ at $p=$ 1 Pa and $T=$ 295 K, with $m=$ 28.01 amu. The wire is at $T_1=$ 400 K and the tube wall at $T_2=$ 310 K.

For the model gauge I assume a wire diameter of 0.01 mm, a heated length of 50 mm and a tube bore of 1 mm. I also assume $a_1=$ 0.8 for the tungsten surface and $a_2=$ 0.8 for the wall. The molecule is modelled as a rigid linear rotor with classical rotation and no vibration. Then $c_v=5k/2$, $\gamma=7/5$ and $E(T)=3kT$.

To compare the free path with the gap, I assume hard spheres of diameter $d=$ 0.37 nm. In the reservoir their mean free path is

$$\lambda=\frac{kT}{\sqrt2\,\pi d^2p},$$

or 6.70 mm. The radial gap is 0.495 mm, smaller by a factor of 13.5. On this basis I adopt the free-flight premise for the model.

The steps then give:

| Quantity | Value |
|---|---|
| Number flux $\Phi$ | 2.90 × 10²² m⁻² s⁻¹ |
| Area ratio $A_1/A_2$ | 0.0100 |
| Combined coefficient $a_0$ | 0.7984 |
| Heat flux $q$ at the wire | 86.3 W/m² |
| Wire area $A_1$ | 1.57 mm² |
| Heat carried by the gas, $qA_1$ | 0.136 mW |

The wall's incomplete accommodation lowers $a_0$ by 0.20 % relative to $a_1$, because it enters multiplied by the small area ratio. With the temperatures and coefficients held fixed, the model wire's gas heat loss is proportional to $p$, with a slope of 0.136 mW/Pa.